# Linear surface-plasmon dispersion of jellium from Feibelman's d-parameters: verification in Python

```python
# Surface-plasmon dispersion from Feibelman d-parameters (Hartree atomic units).
# Metal z<0, vacuum z>0, eps = 1 - wp^2/w^2, ws = wp/sqrt(2), nonretarded.
# Outside potential exp(qz) - g exp(-qz). Result under test, to first order in q:
#   g = (eps-1)[1+q(dperp+dpar)] / [eps+1-(eps-1) q (dperp-dpar)]
#   pole: w(q) = ws [1 - q D/2],  D = dperp(ws) - dpar
# dperp: centroid of density induced by a uniform normal field (q=0 calculation);
#        the LDA value at ws is good to about 0.02 bohr, not to every digit printed
# dpar : integral of n0/nbulk - theta(-z)
# Independent side: poles of g from full finite-q response calculations for
# (a) self-consistent LDA jellium + adiabatic LDA, (b) infinite barrier + RPA,
# (c) hard-wall hydrodynamic model.
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.linalg import solve_banded
from scipy.special import erfc
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf.dft import libxc

pi = np.pi
Ha_eV = C.physical_constants['Hartree energy in eV'][0]
bohr_A = C.physical_constants['Bohr radius'][0] * 1e10
rs = 4.0
nb = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * nb)**(1 / 3)
eF = kF**2 / 2
wp = np.sqrt(4 * pi * nb)
ws = wp / np.sqrt(2)
h, z0, zR, eta, dw = 0.5, -120.0, 20.0, 0.004, 0.003
# small enough that the cubic term missed by a quadratic fit stays well below 0.05 bohr
qs = np.array([0.005, 0.010, 0.015, 0.020])
xg, wg = np.polynomial.legendre.leggauss(90)
k, wk = kF * (xg + 1) / 2, kF * wg / 2
ek = (1 - np.cos(k * h)) / h**2 * 12 / (10 + 2 * np.cos(k * h))  # Numerov band
mu = np.exp(1j * k * h)

def eps(w): return 1 - wp**2 / w**2
def window(z): return 0.5 * erfc(-(z + 60.0) / (np.sqrt(2) * 14.0))  # averages deep tails
def cf(x, n=4): return f"{x.real:+.{n}f}{x.imag:+.{n}f}i"

# ---- symbolic elimination and slope of the pole
A, g, s, q_, w_, P, dp, dl = sp.symbols('A g s q w P dp dl')
e_ = 1 - P**2 / w_**2
sol = sp.solve([g + 2*sp.pi/q_*s*(1 + q_*dp), A - 1 - 2*sp.pi/q_*s*(1 - q_*dp),
                s + (e_ - 1)*q_*A*(1 + q_*dl)/(4*sp.pi)], [A, g, s], dict=True)[0]
F = sp.simplify(1 / sol[g])
Fform = (e_ + 1 - (e_ - 1)*q_*(dp - dl)) / ((e_ - 1)*(1 + q_*(dp + dl)))
assert sp.simplify((F - Fform).subs(q_, 0)) == 0
assert sp.simplify(sp.diff(F - Fform, q_).subs(q_, 0)) == 0
slope = (-sp.diff(F, q_) / sp.diff(F, w_)).subs(q_, 0).subs(w_, P/sp.sqrt(2))
assert sp.simplify(slope + P/sp.sqrt(2)*(dp - dl)/2) == 0

# ---- Numerov lattice: Y[i-1] + c[i] Y[i] + Y[i+1] = 0, wave function y = Y/w
def numerov(E, v):
    dE = E[None, :] - v[:, None]
    w = dE / 12 + 1 / (2 * h**2)
    return w, (10 * dE / 12 - 1 / h**2) / w

def small_root(c):
    r = np.sqrt(c * c - 4 + 0j)
    a, b = (-c + r) / 2, (-c - r) / 2
    return np.where(abs(a) < abs(b), a, b)

def from_right(c, wall):
    rho = 0.0 if wall else small_root(c[-1])
    if not np.iscomplexobj(c):
        rho = np.real(rho)
    Y = np.empty_like(c)
    Y[-1] = 1
    Y[-2] = -(c[-1] + rho)
    for i in range(len(c) - 2, 0, -1):
        Y[i - 1] = -c[i] * Y[i] - Y[i + 1]
    return Y

def orbitals(v, wall):
    w, c = numerov(ek, v)
    Y = from_right(c, wall)
    a = (Y[1] - Y[0] / mu) / (mu - 1 / mu)
    psi = Y / w * w[0] / (2 * abs(a))      # unit-amplitude standing wave in the bulk
    return psi, a / (2 * abs(a)), psi**2 @ (wk * (kF**2 - k**2)) / pi**2

def lda(n):
    out = libxc.eval_xc('LDA_X,LDA_C_PW', np.ascontiguousarray(n), spin=0, deriv=2)
    return np.ravel(out[0]), np.ravel(out[1][0]), np.ravel(out[2][0])

# ---- self-consistent ground state (screened-Poisson step, Anderson mixing)
z = np.arange(z0, zR + h / 2, h)
i0 = int(np.argmin(abs(z)))
nplus = nb * (z < -h / 2)
nplus[i0] = nb / 2
exb, vxb, _ = [x[0] for x in lda(np.array([nb]))]
ab = np.zeros((3, len(z) - 1))
ab[0], ab[2] = 1 / h**2, 1 / h**2
ab[1] = -2 / h**2 - (4 * kF / pi) / (1 + np.exp((z[1:] - 1) / 1.5))
ab[1, -1] += 1 / h**2
v = 0.23 / (1 + np.exp(-z / 1.2))
v[0] = 0.0
Vh, Fh = [], []
for it in range(400):
    n0 = orbitals(v, False)[2]
    u = v - (lda(n0)[1] - vxb)
    ue, ne = np.append(u, u[-1]), np.append(n0, n0[-1])
    res = 4*pi*(nplus[1:] - (ne[:-2] + 10*ne[1:-1] + ne[2:]) / 12) \
        - (ue[:-2] - 2*ue[1:-1] + ue[2:]) / h**2
    dv = np.append(0.0, solve_banded((1, 1), ab, res))
    if abs(dv).max() < 1e-8:
        break
    step = 0.5 * dv
    if it >= 5:
        Vh, Fh = (Vh + [v.copy()])[-9:], (Fh + [dv])[-9:]
        if len(Vh) > 1:
            dV, dF = np.diff(Vh, axis=0).T, np.diff(Fh, axis=0).T
            gam = np.linalg.lstsq(dF, dv, rcond=1e-10)[0]
            step = -dV @ gam + 0.5 * (dv - dF @ gam)
    v = v + step * min(1.0, 0.05 / abs(step).max())
assert abs(dv).max() < 1e-7
bv = 0.4 * eF + vxb - exb               # Budd-Vannimenus: nb d(e_bulk)/d(nb)
assert abs(u[i0] - bv) < 5e-4

def model(z, v, wall):
    psi, a, n = orbitals(v, wall)
    fxc = 0 * z if wall else lda(n)[2]
    dpar = h * np.sum(window(z) * (n / nb - (z < -h / 2))) - h / 2 * window(0.0)
    return dict(z=z, v=v, wall=wall, psi=psi, a=a, fxc=fxc, dpar=dpar)

def chi0(m, q, om):
    # chi0 on the grid, and its action on the harmonic potential deeper than z0
    nx = 5 if q > 0 else 1
    th = pi * np.arange(1, nx + 1) / (nx + 1)
    K = np.sqrt(kF**2 - k**2)
    base = (ek[:, None] - K[:, None] * np.cos(th) * q - q * q / 2).ravel()
    wt = ((2 / pi**3 * wk * K**2)[:, None] * (pi / (nx + 1) * np.sin(th)**2)).ravel()
    idx = np.tile(np.repeat(np.arange(len(k)), nx), 2)
    wt = np.tile(wt, 2)
    w, c = numerov(np.concatenate([base + om, base - om]), m['v'])
    lam = small_root(c[0])
    Yl = np.empty_like(c)
    Yl[0], Yl[1] = 1, 1 / lam
    for i in range(1, len(c) - 1):
        Yl[i + 1] = -c[i] * Yl[i] - Yl[i - 1]
    Yr = from_right(c, m['wall'])
    wron = Yl[0] * Yr[1] - Yl[1] * Yr[0]
    psi = m['psi'][:, idx]
    R = psi * Yr / w * (wt / (2 * h**2 * wron))
    U = (psi * Yl / w) @ R.T
    X = np.triu(U) + np.triu(U, 1).T + np.diag((psi**2 / (12 * w)) @ wt)
    def geo(r):
        return r / (1 - r) if q > 0 else z0 * r / (1 - r) - h * r / (1 - r)**2
    a, e = m['a'][idx], lam * np.exp(-q * h)
    return X, R @ ((a * geo(e / mu[idx]) + a.conj() * geo(e * mu[idx])) / w[0])

def uniform_field(m, om):
    z = m['z']
    X, t = chi0(m, 0.0, om)
    K = -4*pi*h*np.maximum(z[:, None] - z[None, :], 0) + np.diag(m['fxc'] - pi*h*h/3)
    dn = np.linalg.solve(np.eye(len(z)) - X @ K, X @ z + t)
    sig = h * np.sum(window(z) * dn)
    Eout = 1 - 4 * pi * h * dn.sum()
    return h * np.sum(window(z) * z * dn) / sig, Eout / (Eout + 4 * pi * sig)

def g_full(m, q, om):
    z = m['z']
    X, t = chi0(m, q, om)
    K = 2 * pi * h / q * np.exp(-q * abs(z[:, None] - z[None, :]))
    # a sheet at z0 removes the spurious wave sent up by cutting the oscillating tail
    sheet = 2 * pi * h / q * (1 - window(z)) * np.exp(q * (z - z0))
    row = K[0] - sheet
    K = K - np.outer(np.exp(-q * (z - z0)), sheet) + np.diag(m['fxc'] - pi*h*h/3)
    dn = np.linalg.solve(np.eye(len(z)) - X @ K - np.outer(t, row),
                         X @ np.exp(q * z) + t * np.exp(q * z0))
    return -2 * pi * h / q * np.sum(window(z) * np.exp(q * z) * dn)

def analyse(tag, m):
    x = np.arange(-3.0, 4.0)
    dat = np.array([uniform_field(m, ws + dw * a + 1j * eta) for a in x])
    assert abs(dat[:, 1] - eps(ws + dw * x + 1j * eta)).max() < 2e-3
    dperp = np.polyval(np.polyfit(x, dat[:, 0], 4), -1j * eta / dw)
    D = dperp - m['dpar']
    print(f"{tag} Eout/Ein at ws+i*eta = {cf(dat[3,1])}, eps = {cf(eps(ws+1j*eta))}")
    print(f"{tag} dpar = {m['dpar']:+.4f} bohr, dperp(ws) = {cf(dperp,3)} bohr")
    print(f"{tag} D = dperp-dpar = {cf(D,3)} bohr = {cf(D*bohr_A,3)} Angstrom")
    x, poles = np.arange(-2.0, 3.0), [ws + 0j]
    for q in qs:
        cen = ws if len(poles) == 1 else (2 * poles[-1] - poles[-2]).real
        r = np.roots(np.polyfit(x, [1 / g_full(m, q, cen + dw*a + 1j*eta) for a in x], 4))
        poles.append(cen + 1j * eta + dw * r[np.argmin(abs(r))])
        print(f"{tag} q = {q:.3f} /bohr: pole {cf(poles[-1],6)}, linear {cf(ws*(1-q*D/2),6)} Ha")
    poles = np.array(poles[1:])
    s0 = np.polyfit(qs, (poles / ws - 1) / qs, 2)[-1]
    print(f"{tag} slope dw/dq/ws: from poles {cf(s0,3)}, -D/2 = {cf(-D/2,3)} bohr")
    print(f"{tag} Re dw/dq = {-ws*D.real/2:+.4f} Ha bohr = {-ws*D.real/2*Ha_eV*bohr_A:+.3f} eV Angstrom")
    assert abs(s0 + D / 2) < 0.05 and D.imag > 0 and np.all(poles.imag < 0)
    om = 0.6 * wp + 1j * eta
    d6, r0 = uniform_field(m, om)[0], (eps(om) + 1) / (eps(om) - 1)
    num = np.polyfit(qs, [(1 / g_full(m, q, om) - r0) / q for q in qs], 2)[-1]
    form = -(d6 - m['dpar']) - r0 * (d6 + m['dpar'])
    print(f"{tag} w=0.6wp+i*eta: dperp = {cf(d6,3)} bohr")
    print(f"{tag}   d(1/g)/dq: full {cf(num,3)}, formula {cf(form,3)} bohr")
    assert abs(num - form) < 0.06
    return D, poles, s0

print(f"rs = {rs:.1f} bohr, nb = {nb:.6f} /bohr^3, kF = {kF:.5f} /bohr, eF = {eF:.5f} Ha")
print(f"wp = {wp:.5f} Ha, ws = {ws:.6f} Ha = {ws*Ha_eV:.3f} eV")
print(f"retardation scale ws/c = {ws*C.fine_structure:.5f} /bohr")
print(f"grid h = {h} bohr, from {z0} to {zR} bohr, eta = {eta} Ha, k points = {len(k)}")
print(f"LDA potential at box edge = {v[-1]:.4f} Ha, less eF = {v[-1]-eF:.4f} Ha")
print(f"LDA electrostatic u(0) = {u[i0]:.5f} Ha, Budd-Vannimenus = {bv:.5f} Ha")

jel = model(z, v, False)
assert abs(jel['dpar']) < 0.01
D, poles, s0 = analyse("LDA", jel)
assert D.real > 0 and s0.real < 0 and np.all(np.diff(np.append(ws, poles.real)) < 0)

zw = np.arange(z0, -h / 2, h)
ibm = model(zw, 0 * zw, True)
print(f"IBM origin at wall; -3pi/(8kF) = {-3*pi/(8*kF):+.4f} bohr")
assert abs(ibm['dpar'] + 3 * pi / (8 * kF)) < 2e-3
analyse("IBM", ibm)

# ---- hard-wall hydrodynamic model: amplitudes of exp(qz), exp(kap z), exp(-qz)
beta = np.sqrt(0.6) * kF
def hydro_det(w, q):
    kap = np.sqrt(q * q + (wp**2 - w * w) / beta**2)
    dn0 = -(kap**2 - q * q) / (4 * pi)
    return np.linalg.det([[1, 1, -1], [q, kap, q],
                          [nb * q, nb * kap + beta**2 * kap * dn0, 0]])
kap0 = np.sqrt(wp**2 - ws**2) / beta
dh = quad(lambda y: y * np.exp(kap0 * y), -np.inf, 0)[0] / quad(lambda y: np.exp(kap0 * y), -np.inf, 0)[0]
qh = 1e-4
sh = (brentq(hydro_det, 0.5 * wp, 0.95 * wp, args=(qh,), xtol=1e-15) / ws - 1) / qh
assert dh < 0 < sh and abs(sh + dh / 2) < 1e-3 and abs(sh * ws - beta / 2) < 1e-4
print(f"HYD beta = {beta:.5f} a.u., kappa(ws) = {kap0:.5f} /bohr, dperp(ws) = {dh:+.4f} bohr")
print(f"HYD slope dw/dq/ws: determinant {sh:+.4f}, -d/2 = {-dh/2:+.4f} bohr")
print(f"HYD dw/dq = {-ws*dh/2:+.4f} Ha bohr = {-ws*dh/2*Ha_eV*bohr_A:+.3f} eV Angstrom")
print("all good")
```

It prints:

```
rs = 4.0 bohr, nb = 0.003730 /bohr^3, kF = 0.47979 /bohr, eF = 0.11510 Ha
wp = 0.21651 Ha, ws = 0.153093 Ha = 4.166 eV
retardation scale ws/c = 0.00112 /bohr
grid h = 0.5 bohr, from -120.0 to 20.0 bohr, eta = 0.004 Ha, k points = 90
LDA potential at box edge = 0.2216 Ha, less eF = 0.1065 Ha
LDA electrostatic u(0) = 0.00221 Ha, Budd-Vannimenus = 0.00222 Ha
LDA Eout/Ein at ws+i*eta = -0.9959+0.1044i, eps = -0.9959+0.1044i
LDA dpar = +0.0000 bohr, dperp(ws) = +3.326+2.713i bohr
LDA D = dperp-dpar = +3.326+2.713i bohr = +1.760+1.435i Angstrom
LDA q = 0.005 /bohr: pole +0.151846-0.000941i, linear +0.151820-0.001038i Ha
LDA q = 0.010 /bohr: pole +0.150682-0.001721i, linear +0.150547-0.002076i Ha
LDA q = 0.015 /bohr: pole +0.149621-0.002381i, linear +0.149274-0.003115i Ha
LDA q = 0.020 /bohr: pole +0.148669-0.002956i, linear +0.148001-0.004153i Ha
LDA slope dw/dq/ws: from poles -1.678-1.351i, -D/2 = -1.663-1.356i bohr
LDA Re dw/dq = -0.2546 Ha bohr = -3.666 eV Angstrom
LDA w=0.6wp+i*eta: dperp = +2.262+1.403i bohr
LDA   d(1/g)/dq: full -2.956-1.717i, formula -2.959-1.697i bohr
IBM origin at wall; -3pi/(8kF) = -2.4554 bohr
IBM Eout/Ein at ws+i*eta = -0.9959+0.1044i, eps = -0.9959+0.1044i
IBM dpar = -2.4554 bohr, dperp(ws) = -3.616+0.011i bohr
IBM D = dperp-dpar = -1.161+0.011i bohr = -0.614+0.006i Angstrom
IBM q = 0.005 /bohr: pole +0.153552-0.000004i, linear +0.153537-0.000004i Ha
IBM q = 0.010 /bohr: pole +0.154036-0.000009i, linear +0.153982-0.000008i Ha
IBM q = 0.015 /bohr: pole +0.154544-0.000015i, linear +0.154426-0.000012i Ha
IBM q = 0.020 /bohr: pole +0.155078-0.000022i, linear +0.154870-0.000016i Ha
IBM slope dw/dq/ws: from poles +0.584-0.005i, -D/2 = +0.580-0.005i bohr
IBM Re dw/dq = +0.0889 Ha bohr = +1.280 eV Angstrom
IBM w=0.6wp+i*eta: dperp = -3.418-0.013i bohr
IBM   d(1/g)/dq: full +2.623-0.246i, formula +2.612-0.244i bohr
HYD beta = 0.37164 a.u., kappa(ws) = 0.41194 /bohr, dperp(ws) = -2.4276 bohr
HYD slope dw/dq/ws: determinant +1.2139, -d/2 = +1.2138 bohr
HYD dw/dq = +0.1858 Ha bohr = +2.676 eV Angstrom
all good
```
